# The Bardeen-Pines interaction between electrons in jellium: a numerical check

```python
# Bardeen-Pines interaction of jellium, Hartree atomic units.
# Result under test: eps(q,w) = eps_el(q) - Om^2/w^2 and
#   V = v/eps = W w^2/(w^2 - wq^2), v = 4 pi/q^2, W = v/eps_el, wq^2 = Om^2/eps_el,
# negative for 0 < w < wq, zero for w -> 0, non-negative at imaginary frequency.
# Symbols: n electron density, ni = n/Z ion density, M ion mass, Om ion plasma
# frequency, kF = vF, kap Thomas-Fermi wavevector, chi0 Lindhard function,
# c Bohm-Staver speed, g electron-phonon coupling, s2q2 extra ionic stiffness.
import numpy as np
import sympy as sp
from scipy.linalg import expm
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc

MEV = 1e3*pc['Hartree energy in eV'][0]
VEL = pc['atomic unit of velocity'][0]
pi = np.pi
rs, Z, M = 3.0, 2.0, 5.0e4
n = 3/(4*pi*rs**3); ni = n/Z
kF = (3*pi**2*n)**(1/3); kap = np.sqrt(4*kF/pi)
Om = np.sqrt(4*pi*ni*Z**2/M); wp = np.sqrt(4*pi*n)
c = kF*np.sqrt(Z/(3*M))
v = lambda q: 4*pi/q**2
eps_tf = lambda q: 1 + kap**2/q**2

def chi0(q, z):
    u = (z + 1e-30j)/(q*kF); x = q/(2*kF)
    h = lambda a: (1 - a*a)*(np.log(a + 1) - np.log(a - 1))
    return -(kF/pi**2)*(0.5 + (h(x - u) + h(x + u))/(8*x))
eps_lind = lambda q: 1 - v(q)*chi0(q, 0.0).real
eps_full = lambda q, z: 1 - v(q)*chi0(q, z) - Om**2/z**2
bardeen_pines = lambda q, z, e: v(q)/e*z**2/(z**2 - Om**2/e)

# Lindhard function: closed form against the k-space integral
xg, wg = np.polynomial.legendre.leggauss(400)
kk, wk = 0.5*kF*(xg + 1), 0.5*kF*wg
for q, z in [(0.5*kF, 0.05j), (kF, 0.1 + 0.1j), (1.5*kF, 0.6 + 0.08j), (2.5*kF, 0.03j)]:
    d = q*np.outer(kk, xg) + q*q/2
    num = (wk*kk**2) @ (1/(z - d) - 1/(z + d)) @ wg/(2*pi**2)
    assert abs(num/chi0(q, z) - 1) < 1e-8
dens = lambda mu: (2*mu)**1.5/(3*pi**2)
EF = kF**2/2
dndmu = (dens(EF + 1e-5) - dens(EF - 1e-5))/2e-5
assert abs(4*pi*dndmu/kap**2 - 1) < 1e-7
assert abs(chi0(1e-3*kF, 0.0).real/dndmu + 1) < 1e-6
assert abs(chi0(kF, 1e-3).imag/(-1e-3/(2*pi*kF)) - 1) < 1e-9

# Two fluids with finite electron mass: Newton, continuity, Poisson
beta2 = n/dndmu
def driven(q, z, s2q2=0.0):
    # state: dni, dni'/Om, dne, dne'/wp, rho_ext ~ exp(-i z t); starts at rest
    rho = np.array([Z, 0, -1, 0, 1.0])
    A = np.zeros((5, 5), complex)
    A[0, 1] = Om; A[2, 3] = wp; A[4, 4] = -1j*z
    A[1] = -(ni*Z*q*q/M)*v(q)*rho/Om; A[1, 0] -= s2q2/Om
    A[3] = n*q*q*v(q)*rho/wp; A[3, 2] -= beta2*q*q/wp
    y = expm(A*25/z.imag)[:, 4]
    return rho @ y/y[4], Z*y[0]/y[4], -y[2]/y[4]
def low_mode(q):
    a, b = ni*Z*q*q*v(q)/M, n*q*q*v(q)
    K = np.array([[a*Z, -a], [-b*Z, b + beta2*q*q]])
    return np.sqrt(np.linalg.eigvals(K).real.min())

ratios = [0.1, 0.5, 0.9, 1.1, 2.0]
for q in [0.3*kF, kF, 1.8*kF]:
    e = eps_tf(q); w = Om/np.sqrt(e)
    assert abs(low_mode(q)/w - 1) < Z/M       # non-adiabatic correction O(Z/M)
    for r in ratios:
        z = (r + 0.02j)*w
        tot, ion, el = driven(q, z)
        assert abs(v(q)*tot/bardeen_pines(q, z, e) - 1) < 1e-3
        assert (tot.real < 0) == (r < 1)
        et = e - Om**2/z**2
        assert abs(ion*et*z**2/Om**2 - 1) < 1e-3 and abs(el*et/(e - 1) + 1) < 1e-3
    tot, ion, el = driven(q, 0.01j*w)
    assert abs(ion + 1) < 2e-4 and abs(el) < 2e-4 and abs(tot) < 2e-4
    for f in [0.3, -0.3]:
        tot = driven(q, 0.01j*w, f*w*w)[0]
        assert abs(tot*e - (1 - 1/(1 + f))) < 5e-4 and tot.real*f > 0
assert abs(low_mode(0.01*kF)/(0.01*kF*c) - 1) < 1e-3
for u in [0.5*c, 2*c]:                        # ray w = u q at small q
    q = 0.02*kF; uz = u*(1 + 0.02j)
    assert abs(v(q)*driven(q, uz*q)[0]/(4*pi/kap**2*uz**2/(uz**2 - c*c)) - 1) < 3e-3

# Dyson sum of bare Coulomb plus bare phonon exchange (P = -chi0)
sq, sw, sZ, sn, sM, sP = sp.symbols('q w Z n M P', positive=True)
sv = 4*sp.pi/sq**2; sOm = sp.sqrt(4*sp.pi*sn*sZ**2/sM); se = 1 + sv*sP
exch = lambda pot, f: (pot*sZ*sn*sq)**2/(2*sM*sn*f)*2*f/(sw**2 - f**2)
U = sv + exch(sv, sOm); dyson = U/(1 + U*sP)
assert sp.simplify(dyson - sv/(se - sOm**2/sw**2)) == 0
assert sp.simplify(dyson - sv/se - exch(sv/se, sOm/sp.sqrt(se))) == 0

# Dynamic Lindhard electrons: signs, root, accuracy, low-frequency law
max_shift = 0.0
for q in np.linspace(0.05, 1.9, 20)*kF:
    e = eps_lind(q); w = Om/np.sqrt(e)
    assert e > 1
    assert np.all((1/eps_full(q, np.linspace(1e-3, 0.999, 300)*w)).real < 0)
    assert np.all((1/eps_full(q, np.linspace(1.001, 20, 300)*w)).real > 0)
    root = brentq(lambda x: eps_full(q, x).real, 0.5*w, 2*w, xtol=1e-16)
    max_shift = max(max_shift, abs(root/w - 1))
    for r in [0.5, 2.0]:                      # error O(w/(q vF))
        assert abs(v(q)/eps_full(q, r*w)/bardeen_pines(q, r*w, e) - 1) < 0.02
    x = 1e-3*w
    assert abs(v(q)/eps_full(q, x)/(-4*pi*x*x/(q*Om)**2) - 1) < 1e-5
    nus = np.logspace(-3, 3, 100)*w
    assert np.all((1/eps_full(q, 1j*nus)).real > 0)
assert max_shift < Z/M
half_width = lambda q: v(q)*Om**2/eps_lind(q)/(2*pi*q)/(2*eps_lind(q))
eL = eps_lind(kF); wL = Om/np.sqrt(eL); gam = half_width(kF)
loss = lambda q, x: -(1/eps_full(q, x)).imag
w0 = brentq(lambda x: eps_full(kF, x).real, 0.5*wL, 2*wL, xtol=1e-16)
fh = lambda x: loss(kF, x) - loss(kF, w0)/2
fwhm = brentq(fh, w0, w0 + 5*gam, xtol=1e-15) - brentq(fh, w0 - 5*gam, w0, xtol=1e-15)
assert abs(fwhm/(2*gam) - 1) < 0.01

# Spectral integrals at q = 1.5 kF
qs = 1.5*kF; es = eps_lind(qs); ws = Om/np.sqrt(es); gs = half_width(qs)
top = qs*kF + qs*qs/2
assert np.all(eps_full(qs, np.linspace(1 + 1e-9, 5, 200)*top).real > 0)
edges = [0, 0.7*ws, ws - 10*gs, ws - gs, ws, ws + gs, ws + 10*gs, 1.3*ws, 10*ws,
         qs*kF - qs*qs/2, top]
def pieces(nu):
    f = lambda x: 2/pi*x*loss(qs, x)/(x*x + nu*nu)
    return np.array([quad(f, a, b, epsabs=1e-11, epsrel=1e-9, limit=300)[0]
                     for a, b in zip(edges[:-1], edges[1:])])
p0 = pieces(0.0); w_ph, w_el = p0[:-2].sum(), p0[-2:].sum()
assert abs(w_ph + w_el - 1) < 1e-6
assert abs(w_ph - 1/es) < 0.02     # continuum weight below 10 wq is O(10 wq/q vF)
inv_spec = 1 - pieces(ws).sum()
assert abs(inv_spec - (1/eps_full(qs, 1j*ws)).real) < 1e-6
assert abs(inv_spec*es - 0.5) < 0.01

# lambda from zero-point displacement and diagonalized modes, mu in closed form
N0 = kF/(2*pi**2)
g2 = lambda q, w: (v(q)/eps_tf(q)*Z*ni*q)**2/(2*M*ni*w)
x40, w40 = np.polynomial.legendre.leggauss(40)
lam = sum(kF*wt*q/(2*kF**2)*N0*2*g2(q, low_mode(q))/low_mode(q)
          for q, wt in zip(kF*(x40 + 1), w40))
mu = np.log(1 + 4*kF**2/kap**2)/(2*pi*kF)
assert abs(lam/mu - 1) < 2*Z/M

# bcc point ions with screened Coulomb repulsion, q along a cube axis
a_ion = (3/(4*pi*ni))**(1/3); alat = (2/ni)**(1/3)
def dynmat(q, k):
    rc = 18/k; m = int(rc/alat) + 1
    g = np.arange(-m, m + 1.0)
    P = np.stack(np.meshgrid(g, g, g, indexing='ij'), -1).reshape(-1, 3)
    R = alat*np.vstack([P, P + 0.5]); r = np.sqrt((R*R).sum(1))
    keep = (r > 1e-9) & (r < rc); R, r = R[keep], r[keep]
    ph = Z*Z*np.exp(-k*r)/r; d1 = -ph*(k + 1/r); d2 = ph*(k*k + 2*k/r + 2/r**2)
    f = 1 - np.cos(q*R[:, 0])
    return ((R.T*(f*(d2 - d1/r)/r**2)) @ R + np.eye(3)*(f*d1/r).sum())/M
deficit = []
for ka in [0.5, 0.25]:
    k = ka/a_ion
    deficit.append(1 - dynmat(k/2, k)[0, 0]/(Om**2*0.25/1.25))
assert 0 < deficit[1] < 0.02 and 3.3 < deficit[0]/deficit[1] < 4.5
q = kF; e = eps_tf(q); wq = Om/np.sqrt(e); W = v(q)/e
D = dynmat(q, kap)
assert np.linalg.eigvalsh(D).min() > 0 and abs(D[0, 1]) + abs(D[0, 2]) < 1e-9*D[0, 0]
qv = np.array([q, 0, 0])
V_bcc = W*(1 - ni*Z*Z*W/M*qv @ np.linalg.solve(D, qv))
assert abs(V_bcc) > 0.05*W and abs(V_bcc - W*(1 - wq**2/D[0, 0])) < 1e-8*W
assert abs(g2(q, low_mode(q))/(W*wq/2) - 1) < Z/M

print(f"inputs: rs = {rs:g} bohr, Z = {Z:g}, M = {M:g} m_e")
print(f"n = {n:.5e} bohr^-3, ni = {ni:.5e} bohr^-3")
print(f"kF = {kF:.5f} bohr^-1, kappa = {kap:.5f} bohr^-1, EF = {EF:.5f} Ha")
print(f"electron plasma frequency = {wp:.5f} Ha")
print(f"Omega = {Om:.5e} Ha = {Om*MEV:.2f} meV")
print(f"c = {c:.5e} a.u. = {c*VEL:.0f} m/s, c/vF = {c/kF:.4e}, Z/M = {Z/M:.1e}")
print("-- Thomas-Fermi, q = kF --")
print(f"v = {v(q):.4f} Ha bohr^3, eps_el = {e:.4f}, W = {W:.4f} Ha bohr^3")
print(f"wq = {wq:.5e} Ha = {wq*MEV:.2f} meV, wq/(q vF) = {wq/(q*kF):.3e}")
print(f"two-fluid low mode = {low_mode(q):.5e} Ha")
print(f"g^2 = {g2(q, wq):.4e} Ha^2 bohr^3")
print("w/wq, eps, V (Ha bohr^3), ion, electron, total induced charge / external")
for r in ratios:
    et = e - Om**2/(r*wq)**2
    print(f"{r:4.1f} {et:10.4f} {v(q)/et:9.4f} {e/r**2/et:8.4f} {-(e-1)/et:8.4f} {1/et-1:8.4f}")
print(f"low-frequency law at w = 0.1 wq: V = {-4*pi*(0.1*wq/(q*Om))**2:.4f} Ha bohr^3")
zz = (0.5 + 0.02j)*wq
print(f"z = (0.5+0.02i) wq, propagated V = {v(q)*driven(q, zz)[0]:.4f} Ha bohr^3")
print(f"z = (0.5+0.02i) wq, formula V = {bardeen_pines(q, zz, e):.4f} Ha bohr^3")
for r in [0.1, 1.0, 10.0]:
    print(f"V(i nu), nu = {r:g} wq: {bardeen_pines(q, 1j*r*wq, e).real:.4f} Ha bohr^3")
print(f"N (per spin) = {N0:.5f} Ha^-1 bohr^-3, lambda = {lam:.4f}, mu = {mu:.4f}")
print("-- Lindhard, q = kF --")
print(f"eps_el = {eL:.4f}, W = {v(q)/eL:.4f} Ha bohr^3")
print(f"wq = {wL:.5e} Ha = {wL*MEV:.2f} meV")
print(f"static-electron V(0.5 wq) = {bardeen_pines(q, 0.5*wL, eL):.4f} Ha bohr^3")
print(f"dynamic-electron V(0.5 wq) = {v(q)/eps_full(q, 0.5*wL):.4f} Ha bohr^3")
print(f"relative shift of sign change = {w0/wL-1:.2e}")
print(f"largest shift for q in 0.05..1.9 kF = {max_shift:.2e}")
print(f"gamma/wq = {gam/wL:.4e}, numerical FWHM/(2 wq) = {fwhm/(2*wL):.4e}")
print("-- spectral weights, q = 1.5 kF --")
print(f"eps_el = {es:.4f}, 1/eps_el = {1/es:.4f}, wq = {ws:.5e} Ha")
print(f"below 10 wq = {w_ph:.4f}, above = {w_el:.4f}, sum = {w_ph+w_el:.7f}")
print(f"1/eps(i wq): spectral = {inv_spec:.5f}, 1/(2 eps_el) = {0.5/es:.5f}")
print("-- beyond the cold fluid, Thomas-Fermi, q = kF --")
for f in [0.3, -0.3]:
    print(f"s^2 q^2 = {f:+.1f} wq^2: V(q,0) = {W*f/(1+f):.4f} Ha bohr^3")
print(f"ion-sphere a = {a_ion:.4f} bohr, bcc constant = {alat:.4f} bohr, kappa a = {kap*a_ion:.3f}")
print(f"1 - wL^2/wq^2 at q = kappa/2: {deficit[0]:.5f} (kappa a 0.5), {deficit[1]:.5f} (0.25)")
print(f"ratio of the two deficits = {deficit[0]/deficit[1]:.3f}")
print(f"bcc wL = {np.sqrt(D[0,0]):.5e} Ha, wL^2/wq^2 = {D[0,0]/wq**2:.4f}")
print(f"bcc V(q,0) = {V_bcc:.4f} Ha bohr^3, V/W = {V_bcc/W:.4f}")
print("success")
```

Running it gives:

```
inputs: rs = 3 bohr, Z = 2, M = 50000 m_e
n = 8.84194e-03 bohr^-3, ni = 4.42097e-03 bohr^-3
kF = 0.63972 bohr^-1, kappa = 0.90251 bohr^-1, EF = 0.20462 Ha
electron plasma frequency = 0.33333 Ha
Omega = 2.10819e-03 Ha = 57.37 meV
c = 2.33593e-03 a.u. = 5110 m/s, c/vF = 3.6515e-03, Z/M = 4.0e-05
-- Thomas-Fermi, q = kF --
v = 30.7065 Ha bohr^3, eps_el = 2.9903, W = 10.2687 Ha bohr^3
wq = 1.21913e-03 Ha = 33.17 meV, wq/(q vF) = 2.979e-03
two-fluid low mode = 1.21912e-03 Ha
g^2 = 6.2594e-03 Ha^2 bohr^3
w/wq, eps, V (Ha bohr^3), ion, electron, total induced charge / external
 0.1  -296.0406   -0.1037  -1.0101   0.0067  -1.0034
 0.5    -8.9709   -3.4229  -1.3333   0.2219  -1.1115
 0.9    -0.7014  -43.7770  -5.2632   2.8375  -2.4257
 1.1     0.5190   59.1672   4.7619  -3.8350   0.9269
 2.0     2.2427   13.6916   0.3333  -0.8874  -0.5541
low-frequency law at w = 0.1 wq: V = -0.1027 Ha bohr^3
z = (0.5+0.02i) wq, propagated V = -3.4059-0.3645j Ha bohr^3
z = (0.5+0.02i) wq, formula V = -3.4059-0.3645j Ha bohr^3
V(i nu), nu = 0.1 wq: 0.1017 Ha bohr^3
V(i nu), nu = 1 wq: 5.1343 Ha bohr^3
V(i nu), nu = 10 wq: 10.1670 Ha bohr^3
N (per spin) = 0.03241 Ha^-1 bohr^-3, lambda = 0.2741, mu = 0.2741
-- Lindhard, q = kF --
eps_el = 2.8151, W = 10.9077 Ha bohr^3
wq = 1.25649e-03 Ha = 34.19 meV
static-electron V(0.5 wq) = -3.6359 Ha bohr^3
dynamic-electron V(0.5 wq) = -3.6359-0.0021j Ha bohr^3
relative shift of sign change = 4.05e-06
largest shift for q in 0.05..1.9 kF = 7.01e-06
gamma/wq = 1.7049e-03, numerical FWHM/(2 wq) = 1.7049e-03
-- spectral weights, q = 1.5 kF --
eps_el = 1.6933, 1/eps_el = 0.5906, wq = 1.62009e-03 Ha
below 10 wq = 0.5985, above = 0.4015, sum = 1.0000000
1/eps(i wq): spectral = 0.29560, 1/(2 eps_el) = 0.29528
-- beyond the cold fluid, Thomas-Fermi, q = kF --
s^2 q^2 = +0.3 wq^2: V(q,0) = 2.3697 Ha bohr^3
s^2 q^2 = -0.3 wq^2: V(q,0) = -4.4009 Ha bohr^3
ion-sphere a = 3.7798 bohr, bcc constant = 7.6766 bohr, kappa a = 3.411
1 - wL^2/wq^2 at q = kappa/2: 0.03773 (kappa a 0.5), 0.00950 (0.25)
ratio of the two deficits = 3.972
bcc wL = 3.66352e-04 Ha, wL^2/wq^2 = 0.0903
bcc V(q,0) = -103.4467 Ha bohr^3, V/W = -10.0740
success
```
